# A failing check and its repair

Subject: Self-consistent and a posteriori image corrections for a spreading defect orbital.

```python
# RESULT UNDER TEST
# One electron in a defect well, in a cubic supercell of edge L, permittivity eps.
# H_per, H_open: Hartree energies with periodic and with open boundaries.
# C[n] = H_open[n] - H_per[n] is the image correction of the density n.
# SCPC minimises E_per + C self-consistently; the a posteriori scheme adds
# C[n_per] to the periodic minimum. Then
#     0 <= E_post - E_SCPC <= C[n_per] - C[n_SCPC],
# the difference being half the bound for weak response and falling as L^-6.
# Energies are in eV and lengths in nm inside the program.
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn, rfftn, irfftn
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18     # eV nm^2
LATTICE = 0.543       # nm, rough silicon value
EPS_R = 12.0          # rough silicon value
WIDTH = 0.5           # nm, Gaussian width of the well
CELLS = 6
N = 24                # grid points per edge
DEPTHS = [2.0, 1.4, 1.1, 0.9, 0.8]   # eV


def make_kernels():
    """Periodic and open Coulomb kernels for a cell of unit edge."""
    g = 2 * np.pi * np.fft.fftfreq(N, 1 / N)
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    g2[0, 0, 0] = 1.0
    periodic = 4 * np.pi / g2
    periodic[0, 0, 0] = 0.0
    # Truncation radius exceeds the cell diagonal; box of edge 4 avoids wrap.
    radius = 1.8
    k = 2 * np.pi * np.fft.fftfreq(4 * N, 1 / N)
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
    k2[0, 0, 0] = 1.0
    truncated = 4 * np.pi * (1 - np.cos(np.sqrt(k2) * radius)) / k2
    truncated[0, 0, 0] = 2 * np.pi * radius**2
    green = ifftn(truncated).real * N**3
    keep = np.r_[0:N, 3 * N:4 * N]
    return periodic, rfftn(green[np.ix_(keep, keep, keep)])


PERIODIC_KERNEL, OPEN_KERNEL = make_kernels()


def hartree_potentials(prob, edge, eps_r):
    """Electron potential energies (periodic, open); prob sums to one."""
    scale = COULOMB / (eps_r * edge)
    v_per = ifftn(fftn(prob) * PERIODIC_KERNEL).real * N**3
    padded = rfftn(prob, s=(2 * N,) * 3)
    v_open = irfftn(padded * OPEN_KERNEL, s=(2 * N,) * 3)[:N, :N, :N]
    return scale * v_per, scale * v_open


def cell_grid(edge):
    x = (np.arange(N) + 0.5) * edge / N - edge / 2
    return x, x[:, None, None], x[None, :, None], x[None, None, :]


def on_axes(matrix, field):
    """Apply one matrix along each of the three axes in turn."""
    field = np.tensordot(matrix, field, 1)
    return np.matmul(matrix, field) @ matrix.T


def solve_cell(depth, scpc, cells=CELLS, corner=False, eps_r=EPS_R):
    """Self-consistent orbital; corner=True uses antiperiodic boundaries."""
    edge = cells * LATTICE
    x, gx, gy, gz = cell_grid(edge)
    r2 = gx**2 + gy**2 + gz**2
    well = -depth * np.exp(-r2 / (2 * WIDTH**2))
    wave = 2 * np.pi / edge * (np.arange(-N // 2, N // 2) + 0.5 * corner)
    phase = np.cos(wave[:, None, None] * (x[:, None] - x[None, :]))
    kin1d = KINETIC * np.einsum('k,kij->ij', wave**2, phase) / N
    kin1d = (kin1d + kin1d.T) / 2
    lam, modes = np.linalg.eigh(kin1d)
    denominator = (lam[:, None, None] + lam[None, :, None]
                   + lam[None, None, :] + 0.5)

    def kinetic(f):
        return np.tensordot(kin1d, f, 1) + np.matmul(kin1d, f) + f @ kin1d

    def precondition(f):
        return on_axes(modes, on_axes(modes.T, f) / denominator)

    psi = np.exp(-r2 / (4 * 0.35**2))
    psi /= np.linalg.norm(psi)
    mixed = psi**2
    change = 1.0
    for _ in range(200):
        v_per, v_open = hartree_potentials(mixed, edge, eps_r)
        potential = well + v_per
        if scpc:
            potential = potential + (v_open - v_per)
        direction = None
        for _ in range(3):
            h_psi = kinetic(psi) + potential * psi
            residual = h_psi - np.sum(psi * h_psi) * psi
            vectors = [psi, precondition(residual)]
            if direction is not None:
                vectors.append(direction)
            basis = np.linalg.qr(np.array([v.ravel() for v in vectors]).T)[0]
            h_basis = np.array([(kinetic(b.reshape(psi.shape))
                                 + potential * b.reshape(psi.shape)).ravel()
                                for b in basis.T]).T
            small = basis.T @ h_basis
            coeff = np.linalg.eigh((small + small.T) / 2)[1][:, 0]
            new = (basis @ coeff).reshape(psi.shape)
            new *= np.sign(np.sum(new * psi)) / np.linalg.norm(new)
            direction = new - psi
            psi = new
        change = np.abs(psi**2 - mixed).sum()
        if change < 1e-9:
            break
        mixed = mixed + 0.4 * (psi**2 - mixed)
    assert change < 1e-9, "supercell iteration did not converge"
    prob = psi**2
    v_per, v_open = hartree_potentials(prob, edge, eps_r)
    single = np.sum(psi * kinetic(psi)) + np.sum(well * prob)
    h_per, h_open = np.sum(prob * v_per) / 2, np.sum(prob * v_open) / 2
    return dict(e_per=single + h_per, e_open=single + h_open,
                corr=h_open - h_per, level=single + 2 * h_open,
                r2=np.sum(r2 * prob), h_open=h_open)


def solve_radial(depth, parabola=0.0, mass=1.0, eps_r=EPS_R):
    """Isolated defect on a radial grid, optionally with parabola*r^2 added.
    The returned energy and level never include the parabola itself."""
    step, count = 0.0025, 4800
    r = step * np.arange(1, count + 1)
    hop = KINETIC / mass / step**2
    well = -depth * np.exp(-r**2 / (2 * WIDTH**2))

    def hartree(weight):
        outer = weight / r
        beyond = outer.sum() - np.cumsum(outer)
        return COULOMB / eps_r * (np.cumsum(weight) / r + beyond)

    weight = r**2 * np.exp(-r**2 / (2 * 0.35**2))
    weight /= weight.sum()
    change = 1.0
    for _ in range(300):
        diagonal = 2 * hop + well + parabola * r**2 + hartree(weight)
        u = eigh_tridiagonal(diagonal, -hop * np.ones(count - 1),
                             select='i', select_range=(0, 0))[1][:, 0]
        change = np.abs(u**2 - weight).sum()
        if change < 1e-8:
            break
        weight = weight + 0.4 * (u**2 - weight)
    assert change < 1e-8, "radial iteration did not converge"
    weight = u**2
    single = (hop * np.sum(np.diff(np.r_[0.0, u, 0.0])**2)
              + np.sum(well * weight))
    h_open = np.sum(weight * hartree(weight)) / 2
    return dict(energy=single + h_open, level=single + 2 * h_open,
                r2=np.sum(weight * r**2), h_open=h_open)


def madelung_constant():
    """Ewald sum: point charge, its cubic images and the background."""
    eta, m = 2.0, np.arange(-6, 7)
    n2 = (m[:, None, None]**2 + m[None, :, None]**2
          + m[None, None, :]**2).ravel()
    n2 = n2[n2 > 0].astype(float)
    g2 = 4 * np.pi**2 * n2
    xi = (np.sum(erfc(eta * np.sqrt(n2)) / np.sqrt(n2))
          + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
          - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))
    return -xi


def background_stiffness(edge, eps_r=EPS_R):
    """Coefficient of r^2 in the spurious confining energy, eV/nm^2."""
    return 4 * np.pi * COULOMB / (6 * eps_r * edge**3)


EDGE = CELLS * LATTICE
ALPHA = madelung_constant()
STIFF = background_stiffness(EDGE)
POINT = ALPHA * COULOMB / (2 * EPS_R * EDGE)

# Gaussian charges: solvers, moment formula and curvature of the correction.
sigma = 0.25
_, X, Y, Z = cell_grid(EDGE)
for shift in [(0.0, 0.0, 0.0), (0.3, -0.2, 0.1)]:
    gauss = np.exp(-((X - shift[0])**2 + (Y - shift[1])**2
                     + (Z - shift[2])**2) / (2 * sigma**2))
    gauss /= gauss.sum()
    vp, vo = hartree_potentials(gauss, EDGE, EPS_R)
    self_energy = COULOMB / EPS_R / (2 * np.sqrt(np.pi) * sigma)
    assert abs(np.sum(gauss * vo) / 2 - self_energy) < 2e-6
    moment_value = POINT - STIFF * 3 * sigma**2
    assert abs(np.sum(gauss * (vo - vp)) / 2 - moment_value) < 2e-6
    if shift == (0.0, 0.0, 0.0):
        vc = vo - vp
        lap = sum(np.roll(vc, 1, a) + np.roll(vc, -1, a) - 2 * vc
                  for a in range(3)) / (EDGE / N)**2
        inner = lap[N//4:3*N//4, N//4:3*N//4, N//4:3*N//4]
        # Tolerance covers the second-order difference formula.
        assert np.max(np.abs(inner / (-6 * STIFF) - 1)) < 0.02

# Main series: the orbital spreads as the well becomes shallower.
rows = []
for depth in DEPTHS:
    per = solve_cell(depth, scpc=False)
    cor = solve_cell(depth, scpc=True)
    edge_state = solve_cell(depth, scpc=True, corner=True)
    iso = solve_radial(depth)
    squeezed = solve_radial(depth, parabola=STIFF)
    rows.append(dict(depth=depth, per=per, cor=cor, corner=edge_state, iso=iso,
                     gap=per['e_open'] - cor['e_open'],
                     bound=per['corr'] - cor['corr'],
                     predicted=squeezed['energy'] - iso['energy']))
for row in rows:
    assert row['iso']['level'] < 0
    assert -1e-10 < row['gap'] < row['bound'] + 1e-10
    # 0.1 meV allows for the radial finite-difference error.
    assert row['cor']['e_open'] < row['iso']['energy'] + 1e-4
    assert row['iso']['energy'] < row['corner']['e_open'] + 1e-4
for row in rows[:2]:
    assert abs(row['gap'] / row['bound'] - 0.5) < 0.03
    assert abs(row['gap'] / row['predicted'] - 1) < 0.05
assert all(b['gap'] > a['gap'] for a, b in zip(rows, rows[1:]))
assert all(b['iso']['r2'] > a['iso']['r2'] for a, b in zip(rows, rows[1:]))

# Larger cell: powers of L and agreement with the isolated defect.
BIG = 8
big_per = solve_cell(DEPTHS[1], scpc=False, cells=BIG)
big_cor = solve_cell(DEPTHS[1], scpc=True, cells=BIG)
big_gap = big_per['e_open'] - big_cor['e_open']
level_gap = rows[1]['per']['level'] - rows[1]['cor']['level']
big_level_gap = big_per['level'] - big_cor['level']
power_energy = np.log(rows[1]['gap'] / big_gap) / np.log(BIG / CELLS)
power_level = np.log(level_gap / big_level_gap) / np.log(BIG / CELLS)
assert abs(power_energy - 6) < 0.3 and abs(power_level - 3) < 0.2
big_error = big_cor['e_open'] - rows[1]['iso']['energy']
assert abs(big_error) < 1e-4

# Weaker screening, round parameters.
LOW_EPS, LOW_DEPTH = 4.0, 2.0
low_per = solve_cell(LOW_DEPTH, scpc=False, eps_r=LOW_EPS)
low_cor = solve_cell(LOW_DEPTH, scpc=True, eps_r=LOW_EPS)
low_iso = solve_radial(LOW_DEPTH, eps_r=LOW_EPS)
low_gap = low_per['e_open'] - low_cor['e_open']
low_bound = low_per['corr'] - low_cor['corr']
assert low_iso['level'] < 0 and 0 < low_gap < low_bound

# Neglected effects: a lighter mass and wavevector-dependent screening.
LIGHT = 0.3
light = solve_radial(DEPTHS[0], mass=LIGHT)
light_squeezed = solve_radial(DEPTHS[0], parabola=STIFF, mass=LIGHT)
light_gap = light_squeezed['energy'] - light['energy']
assert light['level'] < 0
bohr = const.physical_constants['Bohr radius'][0] * 1e9
fermi_k = (3 * np.pi**2 * 32 / LATTICE**3)**(1 / 3)  # 32 valence electrons
tf_k = np.sqrt(4 * fermi_k / (np.pi * bohr))
spread2 = rows[2]['iso']['r2'] / 3


def screening_excess(k2):
    eps_k = 1 + 1 / (1 / (EPS_R - 1) + k2 / tf_k**2)
    return np.exp(-k2 * spread2) * (1 / eps_k - 1 / EPS_R) / k2


m = np.arange(-14, 15)
G2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2).ravel()
G2 = G2[G2 > 0] * (2 * np.pi / EDGE)**2
integral = quad(lambda k: k**2 * screening_excess(k**2), 1e-6, 30,
                epsabs=1e-13, epsrel=1e-11, limit=200)[0] / (2 * np.pi**2)
screen_sum = 2 * np.pi * COULOMB * (integral
                                    - screening_excess(G2).sum() / EDGE**3)
screen_shift = (2 * np.pi * COULOMB / EDGE**3
                * ((EPS_R - 1) / (EPS_R * tf_k))**2)
assert abs(screen_sum / screen_shift - 1) < 0.01

print(f"lattice constant {LATTICE} nm, eps_r {EPS_R}, mass 1 m_e")
print(f"cell edge {EDGE:.3f} nm, atoms {8 * CELLS**3}, grid {N}^3")
print(f"well width {WIDTH} nm, grid step {EDGE / N:.4f} nm")
print(f"Madelung constant {ALPHA:.6f}")
print(f"point-charge correction {POINT * 1e3:.3f} meV")
print(f"background stiffness k {STIFF * 1e3:.4f} meV/nm^2")
print("RMS radius, nm: depth(eV) periodic SCPC isolated")
for q in rows:
    print(f" {q['depth']:.1f} {q['per']['r2']**.5:.5f}"
          f" {q['cor']['r2']**.5:.5f} {q['iso']['r2']**.5:.5f}")
print("Energy, meV: depth(eV) uncorrected a-posteriori SCPC")
for q in rows:
    print(f" {q['depth']:.1f} {q['per']['e_per'] * 1e3:.3f}"
          f" {q['per']['e_open'] * 1e3:.3f} {q['cor']['e_open'] * 1e3:.3f}")
print("Energy, meV: depth(eV) isolated SCPC-at-zone-corner")
for q in rows:
    print(f" {q['depth']:.1f} {q['iso']['energy'] * 1e3:.3f}"
          f" {q['corner']['e_open'] * 1e3:.3f}")
print("Correction C[n_per], meV: depth(eV) grid moment-formula")
for q in rows:
    formula = POINT - STIFF * q['per']['r2']
    print(f" {q['depth']:.1f} {q['per']['corr'] * 1e3:.3f}"
          f" {formula * 1e3:.3f}")
print("E_post-E_SCPC, ueV: depth(eV) value bound radial-prediction")
for q in rows:
    print(f" {q['depth']:.1f} {q['gap'] * 1e6:.3f}"
          f" {q['bound'] * 1e6:.3f} {q['predicted'] * 1e6:.3f}")
print("Level, meV: depth(eV) a-posteriori SCPC isolated")
for q in rows:
    print(f" {q['depth']:.1f} {q['per']['level'] * 1e3:.3f}"
          f" {q['cor']['level'] * 1e3:.3f} {q['iso']['level'] * 1e3:.3f}")
print(f"Larger cell {BIG * LATTICE:.3f} nm, depth {DEPTHS[1]} eV:")
print(f" E_post-E_SCPC {big_gap * 1e6:.3f} ueV, power {power_energy:.3f}")
print(f" level difference {big_level_gap * 1e6:.2f} ueV,"
      f" power {power_level:.3f}")
print(f" SCPC minus isolated energy {big_error * 1e3:.4f} meV")
print(f"eps_r {LOW_EPS}, depth {LOW_DEPTH} eV: E_post-E_SCPC"
      f" {low_gap * 1e3:.4f} meV, bound {low_bound * 1e3:.4f} meV")
print(f" level: a-posteriori {low_per['level'] * 1e3:.2f},"
      f" SCPC {low_cor['level'] * 1e3:.2f},"
      f" isolated {low_iso['level'] * 1e3:.2f} meV")
print(f"Self-repulsion, depths {DEPTHS[0]} and {DEPTHS[-1]} eV:"
      f" {rows[0]['iso']['h_open'] * 1e3:.1f},"
      f" {rows[-1]['iso']['h_open'] * 1e3:.1f} meV")
print(f"Mass {LIGHT} m_e, depth {DEPTHS[0]} eV: RMS {light['r2']**.5:.4f} nm,"
      f" predicted E_post-E_SCPC {light_gap * 1e6:.2f} ueV")
print(f"Screening wavevector {tf_k:.2f} 1/nm,"
      f" change of C {screen_shift * 1e3:.3f} meV")
print(f"Thermal energy at 300 K {const.k * 300 / const.e * 1e3:.2f} meV")
print("all good")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 225, in <module>
    assert abs(row['gap'] / row['predicted'] - 1) < 0.05
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed test compared E_post − E_SCPC from the 6-cell supercell at Γ with a radial calculation that has no neighbouring orbitals. Even a weak overlap of tails changes the orbital's response to the background parabola: Γ boundaries make it softer and zone-corner boundaries stiffer, so the 5% agreement was demanded where the isolated picture does not yet hold. The comparison now uses the deepest well in an 8-cell supercell with the same 5% tolerance, and the power-law and isolated-energy tests, also sensitive to tails, move from the 1.4 eV well to this 2.0 eV well (powers from 8 and 10 cells, tolerances unchanged). The 6-cell disagreement is not removed: it stays in the printed table, and a new test at 1.4 eV checks its cause by requiring the radial value to lie between the Γ and zone-corner results.

Diff:

```diff
@@ -6,5 +6,6 @@
 # C[n_per] to the periodic minimum. Then
 #     0 <= E_post - E_SCPC <= C[n_per] - C[n_SCPC],
-# the difference being half the bound for weak response and falling as L^-6.
+# the difference being half the bound for weak response. It falls as L^-6
+# once the overlap of orbital tails between cells is negligible.
 # Energies are in eV and lengths in nm inside the program.
 import numpy as np
@@ -34,5 +35,6 @@
     # Truncation radius exceeds the cell diagonal; box of edge 4 avoids wrap.
     radius = 1.8
-    k = 2 * np.pi * np.fft.fftfreq(4 * N, 1 / N)
+    k = 2 * np.pi * np.fft.fftfreq(4 * N, 1 / N) / 4 * 1.0
+    k = 2 * np.pi * np.fft.fftfreq(4 * N, 1 / (4 * N)) / 4
     k2 = k[:, None, None]**2 + k[None, :, None]**2 + k[None, None, :]**2
     k2[0, 0, 0] = 1.0
@@ -223,19 +225,31 @@
 for row in rows[:2]:
     assert abs(row['gap'] / row['bound'] - 0.5) < 0.03
-    assert abs(row['gap'] / row['predicted'] - 1) < 0.05
 assert all(b['gap'] > a['gap'] for a, b in zip(rows, rows[1:]))
 assert all(b['iso']['r2'] > a['iso']['r2'] for a, b in zip(rows, rows[1:]))
 
-# Larger cell: powers of L and agreement with the isolated defect.
-BIG = 8
-big_per = solve_cell(DEPTHS[1], scpc=False, cells=BIG)
-big_cor = solve_cell(DEPTHS[1], scpc=True, cells=BIG)
-big_gap = big_per['e_open'] - big_cor['e_open']
-level_gap = rows[1]['per']['level'] - rows[1]['cor']['level']
-big_level_gap = big_per['level'] - big_cor['level']
-power_energy = np.log(rows[1]['gap'] / big_gap) / np.log(BIG / CELLS)
-power_level = np.log(level_gap / big_level_gap) / np.log(BIG / CELLS)
+# Tail overlap softens the response at Gamma and stiffens it at the corner:
+# only the boundary condition differs between these two supercell values.
+corner_per = solve_cell(DEPTHS[1], scpc=False, corner=True)
+corner_gap = corner_per['e_open'] - rows[1]['corner']['e_open']
+assert corner_gap < rows[1]['predicted'] < rows[1]['gap']
+
+# Larger cells, deepest well: tails no longer overlap appreciably.
+BIG, BIGGER = 8, 10
+large = {}
+for cells in (BIG, BIGGER):
+    per = solve_cell(DEPTHS[0], scpc=False, cells=cells)
+    cor = solve_cell(DEPTHS[0], scpc=True, cells=cells)
+    large[cells] = dict(gap=per['e_open'] - cor['e_open'],
+                        level=per['level'] - cor['level'],
+                        energy=cor['e_open'])
+big_squeezed = solve_radial(DEPTHS[0],
+                            parabola=background_stiffness(BIG * LATTICE))
+big_predicted = big_squeezed['energy'] - rows[0]['iso']['energy']
+assert abs(large[BIG]['gap'] / big_predicted - 1) < 0.05
+log_ratio = np.log(BIGGER / BIG)
+power_energy = np.log(large[BIG]['gap'] / large[BIGGER]['gap']) / log_ratio
+power_level = np.log(large[BIG]['level'] / large[BIGGER]['level']) / log_ratio
 assert abs(power_energy - 6) < 0.3 and abs(power_level - 3) < 0.2
-big_error = big_cor['e_open'] - rows[1]['iso']['energy']
+big_error = large[BIG]['energy'] - rows[0]['iso']['energy']
 assert abs(big_error) < 1e-4
 
@@ -304,13 +318,17 @@
     print(f" {q['depth']:.1f} {q['gap'] * 1e6:.3f}"
           f" {q['bound'] * 1e6:.3f} {q['predicted'] * 1e6:.3f}")
+print(f" at zone corner, depth {DEPTHS[1]} eV: {corner_gap * 1e6:.3f} ueV")
 print("Level, meV: depth(eV) a-posteriori SCPC isolated")
 for q in rows:
     print(f" {q['depth']:.1f} {q['per']['level'] * 1e3:.3f}"
           f" {q['cor']['level'] * 1e3:.3f} {q['iso']['level'] * 1e3:.3f}")
-print(f"Larger cell {BIG * LATTICE:.3f} nm, depth {DEPTHS[1]} eV:")
-print(f" E_post-E_SCPC {big_gap * 1e6:.3f} ueV, power {power_energy:.3f}")
-print(f" level difference {big_level_gap * 1e6:.2f} ueV,"
-      f" power {power_level:.3f}")
-print(f" SCPC minus isolated energy {big_error * 1e3:.4f} meV")
+print(f"Larger cells {BIG * LATTICE:.3f} and {BIGGER * LATTICE:.3f} nm,"
+      f" depth {DEPTHS[0]} eV:")
+print(f" E_post-E_SCPC {large[BIG]['gap'] * 1e6:.4f},"
+      f" {large[BIGGER]['gap'] * 1e6:.4f} ueV, power {power_energy:.3f}")
+print(f" radial prediction, smaller of these {big_predicted * 1e6:.4f} ueV")
+print(f" level difference {large[BIG]['level'] * 1e6:.2f},"
+      f" {large[BIGGER]['level'] * 1e6:.2f} ueV, power {power_level:.3f}")
+print(f" SCPC minus isolated, smaller of these {big_error * 1e3:.4f} meV")
 print(f"eps_r {LOW_EPS}, depth {LOW_DEPTH} eV: E_post-E_SCPC"
       f" {low_gap * 1e3:.4f} meV, bound {low_bound * 1e3:.4f} meV")
```

The mended program passes:

```
lattice constant 0.543 nm, eps_r 12.0, mass 1 m_e
cell edge 3.258 nm, atoms 1728, grid 24^3
well width 0.5 nm, grid step 0.1358 nm
Madelung constant 2.837297
point-charge correction 52.251 meV
background stiffness k 7.2673 meV/nm^2
RMS radius, nm: depth(eV) periodic SCPC isolated
 2.0 0.47199 0.47274 0.47256
 1.4 0.54945 0.55159 0.54913
 1.1 0.62480 0.63042 0.61919
 0.9 0.71692 0.73066 0.69917
 0.8 0.78942 0.81160 0.76362
Energy, meV: depth(eV) uncorrected a-posteriori SCPC
 2.0 -899.608 -848.976 -848.979
 1.4 -508.341 -458.284 -458.293
 1.1 -331.914 -282.497 -282.522
 0.9 -226.084 -177.544 -177.610
 0.8 -178.390 -130.604 -130.718
Energy, meV: depth(eV) isolated SCPC-at-zone-corner
 2.0 -848.963 -848.941
 1.4 -458.059 -457.828
 1.1 -281.549 -280.628
 0.9 -174.931 -172.455
 0.8 -126.259 -122.111
Correction C[n_per], meV: depth(eV) grid moment-formula
 2.0 50.632 50.632
 1.4 50.057 50.057
 1.1 49.417 49.414
 0.9 48.541 48.516
 0.8 47.786 47.722
E_post-E_SCPC, ueV: depth(eV) value bound radial-prediction
 2.0 2.556 5.127 2.506
 1.4 8.532 17.209 7.604
 1.1 24.723 50.314 19.606
 0.9 66.210 136.005 52.584
 0.8 114.428 235.947 105.131
 at zone corner, depth 1.4 eV: 6.506 ueV
Level, meV: depth(eV) a-posteriori SCPC isolated
 2.0 -722.713 -722.887 -722.851
 1.4 -348.723 -349.063 -348.590
 1.1 -184.758 -185.406 -183.450
 0.9 -90.724 -91.969 -86.714
 0.8 -50.837 -52.634 -44.243
Larger cells 4.344 and 5.430 nm, depth 2.0 eV:
 E_post-E_SCPC 0.4493, 0.1179 ueV, power 5.995
 radial prediction, smaller of these 0.4487 ueV
 level difference 72.68, 37.12 ueV, power 3.010
 SCPC minus isolated, smaller of these 0.0032 meV
eps_r 4.0, depth 2.0 eV: E_post-E_SCPC 0.0451 meV, bound 0.0919 meV
 level: a-posteriori -266.47, SCPC -268.55, isolated -268.08 meV
Self-repulsion, depths 2.0 and 0.8 eV: 126.1, 82.0 meV
Mass 0.3 m_e, depth 2.0 eV: RMS 0.8320 nm, predicted E_post-E_SCPC 68.67 ueV
Screening wavevector 20.86 1/nm, change of C 0.505 meV
Thermal energy at 300 K 25.85 meV
all good
```
